# Adiabatic pumping through an interacting single-level dot

A quantum dot between two leads at the same chemical potential can carry a net current when its parameters are cycled slowly. To lowest order in the tunnel coupling, the particle current out of the left lead is

$$J_L=\frac{\Gamma_L}{\Gamma}\,\frac{d n_0}{dt},\qquad n_0=\frac{2f(\varepsilon)}{1+f(\varepsilon)-f(\varepsilon+U)} .$$

Cycling the two barriers at fixed level energy pumps nothing at this order. At the next order it pumps through a level shift that exists because of the interaction $U$. Both statements are derived below.

## 1. Premises and conventions

The dot has one orbital level of energy $\varepsilon(t)$, degenerate in spin, and double occupation costs an extra energy $U$. With $n_\sigma=d_\sigma^\dagger d_\sigma$ and leads $r=L,R$, the Hamiltonian is

$$H=\varepsilon\sum_\sigma n_\sigma+Un_\uparrow n_\downarrow+\sum_{rk\sigma}\omega_k c^\dagger_{rk\sigma}c_{rk\sigma}+\sum_{rk\sigma}V_r(t)\left(d^\dagger_\sigma c_{rk\sigma}+c^\dagger_{rk\sigma}d_\sigma\right).$$

- Energies are measured from the common chemical potential. Both leads have temperature $T$ and occupation $f(\omega)=1/(e^{\omega/kT}+1)$.
- The amplitudes $V_r$ are real. Each lead has a constant density of states $\nu$ per spin in a wide, symmetric band. The couplings are energies, $\Gamma_r=2\pi\nu V_r^2$ and $\Gamma=\Gamma_L+\Gamma_R$, so tunnelling rates are $\Gamma_r/\hbar$.
- $J_r$ counts electrons per unit time and is positive from lead $r$ into the dot. Thus $dn/dt=J_L+J_R$, where $n=\langle n_\uparrow+n_\downarrow\rangle$.
- The coupling is weak, $\Gamma\ll kT$, and results are expanded in $\Gamma/kT$. The drive is slow compared with $\hbar/\Gamma$, and terms linear in its rate are kept.
- With frozen parameters, the dot and leads relax to their joint grand canonical equilibrium.

The four dot states differ in charge or spin, both of which are conserved by $H$ as a whole. The dot is therefore described by four probabilities. By the Nakajima–Zwanzig projection, with leads in equilibrium and uncorrelated with the dot in the distant past, the currents are linear functionals of the earlier probabilities. Their kernels are power series in $V^2$, since an odd number of lead operators averages to zero.

## 2. The current at order $\Gamma$

The current operator is $-dN_r/dt$. Evaluating the commutator of $N_r$ with $H$ gives

$$J_r=\frac{2V_r(t)}{\hbar}\,\mathrm{Im}\sum_{k\sigma}\langle d^\dagger_\sigma c_{rk\sigma}\rangle .$$

We now find the average to first order in $V_r$. While tunnelling is switched off, the opposite spin's occupation is constant, and an electron of spin $\sigma$ has the energy $E=\varepsilon+Un_{\bar\sigma}$. The commutator of $d^\dagger_\sigma c$ at time $t$ with $c^\dagger d_\sigma$ at the earlier time $t-\hbar s$ averages over the lead to

$$e^{i(E-\omega)s}\left[n_\sigma(1-f)-(1-n_\sigma)f\right]=e^{i(E-\omega)s}\,[n_\sigma-f(\omega)].$$

Here $s$ is elapsed time divided by $\hbar$. For a slow drive,

$$2\pi\nu V_r(t)V_r(t-\hbar s)=\Gamma_r-\tfrac12\hbar s\,\dot\Gamma_r ,$$

because $\dot\Gamma_r=4\pi\nu V_r\dot V_r$. Replacing the sum over $k$ by $\nu\int d\omega$ gives, for each spin,

$$J_{r\sigma}=\frac1{\pi\hbar}\int_0^\infty\! ds\left(\Gamma_r-\tfrac12\hbar s\,\dot\Gamma_r\right)\left\langle\int d\omega\,\cos[(\omega-E)s]\,[f(\omega)-n_\sigma]\right\rangle. \tag{1}$$

To do the energy integral, write $f=\tfrac12-\tfrac12\tanh(\omega/2kT)$. The constant part gives a delta function. The other part follows from

$$\int d\omega\,[-f'(\omega)]\cos(\omega s)=\frac{\pi kTs}{\sinh(\pi kTs)}$$

and one integration by parts, with smooth band edges. The result is

$$2\pi\left(\tfrac12-n_\sigma\right)\delta(s)-\frac{\pi kT\sin(Es)}{\sinh(\pi kTs)}. \tag{2}$$

The second term decays exponentially over a time of order $\hbar/(\pi kT)$, so the expansion in slow changes is well defined.

Consider first the part of (1) without $\dot\Gamma_r$. Half of the delta function lies in the integration range, and the other term integrates to $-(\pi/2)\tanh(E/2kT)$. Their sum is $\pi[f(E)-n_\sigma]$. Now average over the opposite spin, for which $f(E)=f(\varepsilon)(1-n_{\bar\sigma})+f(\varepsilon+U)n_{\bar\sigma}$, and add both spins:

$$J_r=\frac{\Gamma_r}{\hbar}\left[2f(\varepsilon)-Dn\right],\qquad D=1+f(\varepsilon)-f(\varepsilon+U). \tag{3}$$

## 3. Lowest-order pumping

The bracket in (3) is the same for both leads because they share one Fermi function. Adding the leads gives $dn/dt=(\Gamma/\hbar)[2f(\varepsilon)-Dn]$. Eliminating the bracket yields

$$J_L=\frac{\Gamma_L}{\Gamma}\frac{dn}{dt}.$$

With frozen parameters the bracket vanishes, so $n=n_0=2f(\varepsilon)/D$. This agrees with the Gibbs weights $1$, $e^{-\varepsilon/kT}$ (twice) and $e^{-(2\varepsilon+U)/kT}$ of the isolated dot.

Under slow driving, $n=n_0+\delta n$. Inserting this in the rate equation gives, to first order in the drive rate,

$$\delta n=-\frac{\hbar}{\Gamma D}\frac{dn_0}{dt}. \tag{4}$$

The derivative of $\delta n$ is of second order in the drive rate. We therefore replace $dn/dt$ by $dn_0/dt$ and obtain

$$\boxed{J_L=\frac{\Gamma_L}{\Gamma}\frac{dn_0}{dt}} \tag{5}$$

Memory corrections carry another factor of order $\Gamma/kT$ and belong to the next order.

The number of electrons taken from the left lead in one cycle is

$$N=\oint\frac{\Gamma_L}{\Gamma}\,dn_0 .$$

If the level fills mainly from the left and empties mainly to the right, $N$ is positive. If $\Gamma_L/\Gamma$ is constant, the integral is zero because $n_0$ returns to its starting value. If $\varepsilon$ is constant, $dn_0=0$, since $n_0$ contains neither coupling. Two barriers alone pump nothing at this order.

## 4. Barrier pumping: the drive-induced current

Hold $\varepsilon$ fixed and vary $\Gamma_L$ and $\Gamma_R$. The current then starts with terms proportional to $\dot\Gamma_r/kT$. There are two sources.

**Memory of the barrier.** This is the $\dot\Gamma_r$ term in (1). The delta function in (2) drops out because it is multiplied by $s$. Define, with the digamma function $\psi$,

$$g(E)=\mathrm{Re}\,\psi\!\left(\frac12+\frac{iE}{2\pi kT}\right).$$

Differentiating Gauss's integral for $\psi$ gives

$$g'(E)=\pi kT\int_0^\infty ds\,\frac{s\sin(Es)}{\sinh(\pi kTs)}. \tag{6}$$

The memory current per spin is therefore $\dot\Gamma_r\langle g'(E)\rangle/2\pi$. Summed over spin it is $A\dot\Gamma_r$, with

$$A=\frac{(2-n_0)\,g'(\varepsilon)+n_0\,g'(\varepsilon+U)}{2\pi}. \tag{7}$$

**Lag of the occupation.** If the dot deviates from frozen equilibrium by $\delta n$, equation (3) adds $-(\Gamma_r/\hbar)D\,\delta n$. The deviation is of order $\hbar\dot\Gamma/(\Gamma kT)$, so this current is of the same order as the memory term.

The remaining terms linear in the drive rate are one order higher:

- The kernel of order $\Gamma^2$ acting on the lag gains a factor $\Gamma/kT$.
- The change of that kernel with time gains the same factor.
- The equilibrium probabilities vary with the barriers through their corrections of order $\Gamma$, so their variation within the memory time also gains this factor.

The frozen-parameter current is zero at each order, because the whole system is then in equilibrium.

Let $n_1$ be the equilibrium correction to $n_0$ of order $\Gamma$. Adding the currents from both leads gives

$$\dot n_1=-\frac{\Gamma}{\hbar}D\,\delta n+A\dot\Gamma .$$

Solving for the lag term and inserting it in $J_L$ gives

$$J_L=\frac{\Gamma_L}{\Gamma}\left(\dot n_1-A\dot\Gamma\right)+A\dot\Gamma_L. \tag{8}$$

## 5. The equilibrium correction and the level shift

We need $n_1$. The grand potential $\Omega=-kT\ln\mathrm{Tr}\,e^{-H/kT}$ satisfies $n=\partial\Omega/\partial\varepsilon$. For tunnelling matrix elements $M_{ab}$ between states of the uncoupled system, with probabilities $P_a$ and energies $E_a$, the second-order Dyson expansion gives

$$\Omega_1=-\frac12\sum_{ab}|M_{ab}|^2\,\frac{P_a-P_b}{E_b-E_a}.$$

Take one spin $\sigma$ and let the opposite-spin occupation be $m=0$ or $1$. One state has $\sigma$ in the lead at energy $\omega$, and the other has it on the dot at $E_m=\varepsilon+mU$. Let $q_m$ be the probability that the opposite spin has occupation $m$, and $p_{1m}$ the probability that $\sigma$ is also on the dot. The two orderings of each pair cancel the factor $\tfrac12$, leaving

$$\Omega_1=\frac{\Gamma}{2\pi}\sum_{\sigma m}\int d\omega\,\frac{q_mf(\omega)-p_{1m}}{\omega-E_m}.$$

The numerator vanishes at $\omega=E_m$, because states of equal energy have equal Gibbs probabilities. The two terms may thus be evaluated separately as principal values. In the wide symmetric band the constant term $p_{1m}$ integrates to zero. For the Fermi term, define $\phi(E)=\mathrm{P}\!\int d\omega\,f(\omega)/(\omega-E)$. In the wide-band limit,

$$\phi'(E)=\mathrm{P}\!\int d\omega\,\frac{f'(\omega)}{\omega-E}=g'(E).$$

The last equality follows by writing $\mathrm{P}(1/x)=\int_0^\infty ds\,\sin(xs)$, using the Fourier integral of Section 2 and comparing with (6). Hence $\phi=g+C$, where $C$ depends on the bandwidth but not on $E$.

Since $q_1=n_0/2$ and $q_0=1-n_0/2$,

$$\Omega_1=\frac{\Gamma}{2\pi}\left[(2-n_0)g(\varepsilon)+n_0g(\varepsilon+U)+2C\right].$$

Differentiating with respect to $\varepsilon$ removes $C$ and produces two kinds of terms:

$$n_1=A\Gamma+\Delta\,\frac{\partial n_0}{\partial\varepsilon},\qquad \Delta=\frac{\Gamma}{2\pi}\left[g(\varepsilon+U)-g(\varepsilon)\right]. \tag{9}$$

The second term is the first-order change of $n_0$ when $\varepsilon$ is replaced by $\varepsilon+\Delta$. Thus $\Delta$ is a level renormalisation. It vanishes at $U=0$. Because $g$ is even, it also vanishes at $\varepsilon=-U/2$.

Insert (9) in (8). At fixed $\varepsilon$, $A$ and $\partial n_0/\partial\varepsilon$ are constant, so the terms in $A\dot\Gamma$ cancel:

$$\boxed{J_L=\frac{d}{dt}(A\Gamma_L)+\frac{\Gamma_L}{\Gamma}\,\frac{\partial n_0}{\partial\varepsilon}\,\frac{d\Delta}{dt}} \tag{10}$$

The first term integrates to zero over a cycle. What remains is due to the level shift. Since $\Delta/\Gamma$ is constant at fixed $\varepsilon$, Green's theorem gives

$$N=\frac{\partial n_0}{\partial\varepsilon}\,\frac{\Delta}{\Gamma}\oint\frac{\Gamma_L}{\Gamma}\,d\Gamma
=\frac{\partial n_0}{\partial\varepsilon}\,\frac{\Delta}{\Gamma}\iint\frac{d\Gamma_L\,d\Gamma_R}{\Gamma}. \tag{11}$$

The area integral is positive for a counterclockwise loop with $\Gamma_L$ on the horizontal and $\Gamma_R$ on the vertical axis. The derivative follows from the Gibbs weights:

$$\frac{\partial n_0}{\partial\varepsilon}=-\frac{\langle n^2\rangle_0-n_0^2}{kT},$$

where $n$ inside the average denotes the number operator and the average is over the isolated dot.

## 6. Numerical illustration

Take a GaAs dot described by this model, with $U$ = 1 meV, mean total coupling $\bar\Gamma$ = 0.005 meV and $T$ = 0.3 K. Then $kT$ = 0.0259 meV and $\bar\Gamma/kT$ = 0.193. We compare a level-and-barrier cycle with a cycle of the barriers alone. Both have an assumed period of 10⁻⁶ s.

**Level and barrier.** Keep $\Gamma=\bar\Gamma$ throughout and use four equally long steps:

1. Lower the level from an assumed 0.2 meV to an assumed −0.2 meV, with an assumed $\Gamma_L/\Gamma$ = 0.8.
2. Hold the level and change $\Gamma_L/\Gamma$ to an assumed 0.2.
3. Raise the level to its starting energy.
4. Restore the initial coupling ratio.

The occupation changes between 8.73 × 10⁻⁴ and 1.00. Steps 2 and 4 contribute nothing at lowest order, so (5) gives

$$N=\left[\left(\frac{\Gamma_L}{\Gamma}\right)_{\!1}-\left(\frac{\Gamma_L}{\Gamma}\right)_{\!3}\right]\left(n_0^{\mathrm{low}}-n_0^{\mathrm{high}}\right),$$

where "low" and "high" refer to the level energy. The result is $N$ = 0.599 electrons per cycle from left to right, or an electric current of magnitude 9.60 × 10⁻¹⁴ A. For a uniform ramp, (4) gives a lag of magnitude $|\delta n|$ = 0.00121 as the level crosses $\varepsilon=0$.

**Barriers alone.** Hold the level at $\varepsilon=0$ and drive

$$\Gamma_L=\frac{\bar\Gamma}{2}(1+a\cos\theta),\qquad \Gamma_R=\frac{\bar\Gamma}{2}(1+a\sin\theta),$$

with an assumed $a$ = 0.5 and $\theta$ increasing by $2\pi$ per cycle. The loop is a circle of radius $a\bar\Gamma/2$. In polar coordinates about its centre, the area integral in (11) becomes

$$\iint\frac{d\Gamma_L\,d\Gamma_R}{\Gamma}
=\int_0^{a\bar\Gamma/2}\frac{2\pi\rho\,d\rho}{\sqrt{\bar\Gamma^2-2\rho^2}}
=\pi\bar\Gamma\left(1-\sqrt{1-\frac{a^2}{2}}\right).$$

At the mean coupling, $\Delta$ = 0.00301 meV, and $\partial n_0/\partial\varepsilon$ = −8.60 per meV. Equation (11) gives $N$ = −0.00525 electrons per cycle. The negative sign means net transfer from right to left, and the electric current has magnitude 8.41 × 10⁻¹⁶ A. For these two model cycles, the magnitude of the barrier-only charge is 0.00875 times that of the level-and-barrier cycle.